# Transparency of a p-Doped Quantum Well with Equal Masses: test program

```python
# Result under test: in a quantum well with equal electron and hole masses and
# ionised acceptor sheet density p, the electron density at transparency is
#     n = nc*ln(1 + exp(-p/nc)),   nc = m*k*T/(pi*hbar^2),
# and the hole density is h = n + p. The product n*h is compared with its
# undoped transparency value. Transparency: zero net gain at the subband edge.
# Fermi levels x (electrons) and y (holes) are measured from the subband edges
# into the bands, in units of kT. Sheet densities are in cm^-2.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough round parameters of a strained InGaAs-type laser well
mass = 0.06              # common in-plane mass, units of m0
heavy_mass = 0.12        # alternative in-plane hole mass, units of m0
hole_mass_z = 0.40       # hole mass along growth, units of m0
width_nm = 8.0
spacer_nm = 2.0
hole_barrier = 0.20      # eV
electron_barrier = 0.30  # eV
acceptor_binding = 0.025 # eV
permittivity = 13.0
temperature = 300.0      # K
hot_temperature = 350.0  # K
LN2 = np.log(2.0)


def density_scale(m_rel, temp):
    return (m_rel * const.m_e * const.k * temp
            / (np.pi * const.hbar**2)) * 1e-4


def log_fill(level):
    return np.logaddexp(0.0, level)


def electron_formula(p, scale):
    return scale * log_fill(-p / scale)


def product_ratio(a):
    return log_fill(-a) * log_fill(a) / LN2**2


def radiative_formula(a):
    if a == 0:
        return LN2 - 0.5
    return ((np.exp(a) * log_fill(-a) - np.exp(-a) * log_fill(a))
            / (2 * np.sinh(a)))


nc = density_scale(mass, temperature)
kT_eV = const.k * temperature / const.e

# Direct sums over wavevector, from the Fermi functions
nodes, weights = np.polynomial.legendre.leggauss(400)
k_max = np.sqrt(2 * mass * const.m_e * 60 * const.k * temperature) / const.hbar
k_grid = 0.5 * k_max * (nodes + 1)
k_weight = 0.5 * k_max * weights
kinetic = ((const.hbar * k_grid)**2
           / (2 * mass * const.m_e * const.k * temperature))


def density_by_sum(level):
    occupation = expit(level - kinetic)
    return np.sum(k_weight * k_grid * occupation) / np.pi * 1e-4


def level_from_density(density):
    return brentq(lambda v: density_by_sum(v) - density, -40, 40, xtol=1e-13)


def edge_inversion(n, p):
    x = level_from_density(n)
    y = level_from_density(n + p)
    return expit(x) + expit(y) - 1


def electron_by_search(p):
    log_n = brentq(lambda s: edge_inversion(nc * np.exp(s), p),
                   -20, np.log(5), xtol=1e-12)
    return nc * np.exp(log_n)


# Main result, and monotonic fall of the product
test_a = [0.0, 0.5, 1.0, 2.0, 3.0, 5.0]
searched_ratio = []
largest_error = 0.0
undoped_search = electron_by_search(0.0)
for a in test_a:
    n_search = electron_by_search(a * nc)
    n_formula = electron_formula(a * nc, nc)
    error = abs(n_search / n_formula - 1)
    largest_error = max(largest_error, error)
    assert error < 1e-8
    ratio = n_search * (n_search + a * nc) / undoped_search**2
    searched_ratio.append(ratio)
    assert abs(ratio / product_ratio(a) - 1) < 1e-8
    for factor, sign in ((0.99, -1), (1.01, 1)):
        n_near = factor * n_formula
        x = level_from_density(n_near)
        y = level_from_density(n_near + a * nc)
        all_k = expit(x - kinetic) + expit(y - kinetic) - 1
        edge = expit(x) + expit(y) - 1
        assert sign * edge > 0
        if sign < 0:
            assert np.all(all_k < 0)
assert np.all(np.diff(searched_ratio) < 0)

# Light- and heavy-doping limits, against the direct search
small_a = 0.1
n_small = electron_by_search(small_a * nc)
small_ratio = n_small * (n_small + small_a * nc) / undoped_search**2
quadratic = (1 - LN2) / (4 * LN2**2)
# The next term is smaller by a factor of order small_a squared
assert abs((1 - small_ratio) / small_a**2 / quadratic - 1) < 0.01
large_a = 12.0
n_large = electron_by_search(large_a * nc)
large_ratio = n_large * (n_large + large_a * nc) / undoped_search**2
assert abs(large_ratio / (large_a * np.exp(-large_a) / LN2**2) - 1) < 1e-4

# Wavevector-conserving radiative rate, from occupations
for a in test_a:
    pair = expit(-a - kinetic) * expit(a - kinetic)
    pair_sum = np.sum(k_weight * k_grid * pair) / np.pi * 1e-4 / nc
    assert abs(pair_sum / radiative_formula(a) - 1) < 1e-8


def general_transparency(p, m_hole, hole_offsets, temp):
    """Electron and hole densities for several hole subbands."""
    electron_scale = density_scale(mass, temp)
    hole_scale = density_scale(m_hole, temp)
    offsets = np.asarray(hole_offsets) * const.e / (const.k * temp)

    def holes(x):
        return hole_scale * np.sum(log_fill(-x - offsets))

    x = brentq(lambda v: holes(v) - electron_scale * log_fill(v) - p,
               -60, 60, xtol=1e-13)
    return electron_scale * log_fill(x), holes(x)


n_check, h_check = general_transparency(1e12, mass, [0.0], temperature)
assert abs(n_check / electron_by_search(1e12) - 1) < 1e-8

# Unequal masses: doping at which the transparency product is largest
nv = density_scale(heavy_mass, temperature)
peak = minimize_scalar(
    lambda s: -np.prod(general_transparency(s * nc, heavy_mass, [0.0],
                                            temperature)) / nc**2,
    bounds=(0, 4), method="bounded", options={"xatol": 1e-8})
peak_doping = (nv - nc) * LN2
assert abs(peak.x * nc / peak_doping - 1) < 1e-3
assert abs(-peak.fun * nc / (nv * LN2**2) - 1) < 1e-8


def well_levels(m_z, barrier):
    """Bound levels (eV) of a finite well, by finite differences."""
    step = 0.01
    z = (np.arange(2400) + 0.5) * step - 12.0
    hop = (const.hbar**2 / (2 * m_z * const.m_e * (step * 1e-9)**2)
           / const.e)
    potential = np.where(np.abs(z) < width_nm / 2, 0.0, barrier)
    return eigh_tridiagonal(2 * hop + potential, -hop * np.ones(z.size - 1),
                            eigvals_only=True, select="v",
                            select_range=(0.0, barrier))


hole_levels = well_levels(hole_mass_z, hole_barrier)
electron_levels = well_levels(mass, electron_barrier)
hole_offsets = hole_levels - hole_levels[0]
electron_gap = electron_levels[1] - electron_levels[0]

print(f"Common mass {mass:.2f} m0; T {temperature:.0f} K; width {width_nm:.0f} nm")
print(f"kT = {1e3*kT_eV:.2f} meV; nc = {nc/1e12:.4f} e12 cm^-2")
print(f"Undoped transparency n = {nc*LN2/1e12:.4f} e12 cm^-2")
print(f"Largest relative error of n formula = {largest_error:.1e}")
print(f"Quadratic coefficient of 1-R = {quadratic:.4f}")
print("Universal table: p/nc, n/nc, h/nc, R, reduction %")
for a in [0.0, 0.5, 1.0, 2.0, 3.0, 4.0, 5.0]:
    r = product_ratio(a)
    print(f"{a:.1f} {log_fill(-a):.4f} {log_fill(a):.4f} {r:.4f} {100*(1-r):.1f}")

print("Device table: p, n, h (e12 cm^-2), p/nc, n*h (e24 cm^-4), reduction %")
doping_list = np.array([0.0, 0.25, 0.5, 1.0, 1.5, 2.0]) * 1e12
for p in doping_list:
    n = electron_formula(p, nc)
    h = n + p
    r = product_ratio(p / nc)
    print(f"{p/1e12:.2f} {n/1e12:.4f} {h/1e12:.4f} {p/nc:.3f} "
          f"{n*h/1e24:.4f} {100*(1-r):.1f}")

print("Relative to undoped: p (e12 cm^-2), n, n*h, radiative, n*h^2")
for p in doping_list[1:]:
    a = p / nc
    electron_ratio = log_fill(-a) / LN2
    radiative_ratio = radiative_formula(a) / radiative_formula(0)
    auger_ratio = log_fill(-a) * log_fill(a)**2 / LN2**3
    print(f"{p/1e12:.2f} {electron_ratio:.3f} {product_ratio(a):.3f} "
          f"{radiative_ratio:.3f} {auger_ratio:.3f}")

print("Neglected effects: n at p=0, 1, 2 e12 (e12 cm^-2); R at 1, 2 e12")
cases = [
    ("ideal 300 K", mass, [0.0], temperature),
    ("ideal 350 K", mass, [0.0], hot_temperature),
    ("hole mass 0.12 m0", heavy_mass, [0.0], temperature),
    ("all hole subbands", mass, hole_offsets, temperature),
    ("both hole effects", heavy_mass, hole_offsets, temperature),
]
for label, m_hole, offsets, temp in cases:
    result = [general_transparency(p, m_hole, offsets, temp)
              for p in (0.0, 1e12, 2e12)]
    electrons = [pair[0] for pair in result]
    products = [pair[0] * pair[1] for pair in result]
    assert electrons[0] > electrons[1] > electrons[2]
    print(f"{label}: {electrons[0]/1e12:.3f} {electrons[1]/1e12:.3f} "
          f"{electrons[2]/1e12:.3f}; {products[1]/products[0]:.3f} "
          f"{products[2]/products[0]:.3f}")
print(f"Product peak for hole mass 0.12 m0: p = {peak_doping/1e12:.3f} e12 cm^-2")
print("Hole subband offsets (meV): "
      + " ".join(f"{1e3*v:.1f}" for v in hole_offsets))
print(f"Second electron subband offset = {1e3*electron_gap:.0f} meV; "
      f"Boltzmann factor {np.exp(-electron_gap/kT_eV):.4f}")

print(f"Inputs: hole mass along growth {hole_mass_z:.2f} m0; "
      f"spacer {spacer_nm:.0f} nm")
print(f"Barriers: holes {hole_barrier:.2f} eV, electrons {electron_barrier:.2f} eV")
print(f"Acceptor binding {1e3*acceptor_binding:.0f} meV; "
      f"relative permittivity {permittivity:.0f}")
print("Barrier doping: p (e12 cm^-2), field MV/cm, well drop meV, ionised share")
for p in (1e12, 2e12):
    field = const.e * p * 1e4 / (2 * permittivity * const.epsilon_0)  # V/m
    well_drop = field * width_nm * 1e-9 / 4
    spacer_drop = field * spacer_nm * 1e-9
    # Hole energy on an acceptor, from the lowest well level; degeneracy 4
    acceptor_energy = (hole_barrier - hole_levels[0] - acceptor_binding
                       - well_drop - spacer_drop)
    hole_fermi = kT_eV * p / nc
    ionised = 1 / (1 + 4 * np.exp((hole_fermi - acceptor_energy) / kT_eV))
    print(f"{p/1e12:.0f} {field/1e8:.3f} {1e3*well_drop:.1f} {ionised:.2f}")
print("OK")
```

Printed output:

```
Common mass 0.06 m0; T 300 K; width 8 nm
kT = 25.85 meV; nc = 0.6480 e12 cm^-2
Undoped transparency n = 0.4491 e12 cm^-2
Largest relative error of n formula = 1.6e-13
Quadratic coefficient of 1-R = 0.1597
Universal table: p/nc, n/nc, h/nc, R, reduction %
0.0 0.6931 0.6931 1.0000 0.0
0.5 0.4741 0.9741 0.9612 3.9
1.0 0.3133 1.3133 0.8563 14.4
2.0 0.1269 2.1269 0.5619 43.8
3.0 0.0486 3.0486 0.3083 69.2
4.0 0.0181 4.0181 0.1518 84.8
5.0 0.0067 5.0067 0.0700 93.0
Device table: p, n, h (e12 cm^-2), p/nc, n*h (e24 cm^-4), reduction %
0.00 0.4491 0.4491 0.000 0.2017 0.0
0.25 0.3361 0.5861 0.386 0.1970 2.3
0.50 0.2462 0.7462 0.772 0.1837 8.9
1.00 0.1255 1.1255 1.543 0.1412 30.0
1.50 0.0610 1.5610 2.315 0.0953 52.8
2.00 0.0289 2.0289 3.087 0.0587 70.9
Relative to undoped: p (e12 cm^-2), n, n*h, radiative, n*h^2
0.25 0.748 0.977 0.969 1.274
0.50 0.548 0.911 0.882 1.513
1.00 0.279 0.700 0.620 1.754
1.50 0.136 0.472 0.370 1.642
2.00 0.064 0.291 0.198 1.314
Neglected effects: n at p=0, 1, 2 e12 (e12 cm^-2); R at 1, 2 e12
ideal 300 K: 0.449 0.125 0.029; 0.700 0.291
ideal 350 K: 0.524 0.179 0.052; 0.766 0.387
hole mass 0.12 m0: 0.624 0.297 0.138; 0.990 0.760
all hole subbands: 0.532 0.222 0.098; 0.956 0.725
both hole effects: 0.720 0.412 0.247; 1.121 1.069
Product peak for hole mass 0.12 m0: p = 0.449 e12 cm^-2
Hole subband offsets (meV): 0.0 31.6 82.7 149.0
Second electron subband offset = 142 meV; Boltzmann factor 0.0041
Inputs: hole mass along growth 0.40 m0; spacer 2 nm
Barriers: holes 0.20 eV, electrons 0.30 eV
Acceptor binding 25 meV; relative permittivity 13
Barrier doping: p (e12 cm^-2), field MV/cm, well drop meV, ionised share
1 0.070 13.9 0.91
2 0.139 27.8 0.43
OK
```
